# Terman's interface-trap density and its sensitivity to doping errors

Before interface traps are extracted from a high-frequency capacitance curve, one must decide where the doping value comes from. The slope of \(1/C^2\) on the same curve offers one. For the silicon carbide capacitor treated below, that choice makes a trap density of \(1.16\times10^{11}\ \mathrm{cm^{-2}eV^{-1}}\) all but disappear, so that a defective interface looks nearly perfect. Even with a separately measured doping, an error of only 1.4 % changes the answer by 10 %. Both effects follow from one relation, derived here in two ways.

## Conventions and the measurement

The semiconductor is n-type with donor density \(N\) and permittivity \(\varepsilon\). The band bending \(\psi\) is the surface potential relative to the bulk, in volts: positive in accumulation, negative in depletion. Charges and capacitances are per unit area, \(q>0\), and \(V_T=kT/q\). The trap density \(D\) is per unit area and per eV. A change of \(\psi\) by one volt moves the Fermi level at the surface by one eV through the gap, so the trap capacitance is \(C_{it}=qD\).

Two time scales define the method. The gate bias moves slowly enough for traps to reach equilibrium with the band. The superposed ac signal is so fast that their charge stays frozen. Traps therefore stretch the curve along the voltage axis without adding to the measured capacitance:

\[
\frac1{C_{HF}}=\frac1{C_{ox}}+\frac1{C_s}. \tag{1}
\]

Here \(C_s\) is the capacitance of the semiconductor alone. Minority carriers are neglected, as suits a wide-gap material without illumination, so the device enters deep depletion instead of inversion.

## First derivation: comparing two curves

**Voltage balance.** The gate charge is opposite to the sum of the semiconductor charge \(Q_s\), the trap charge \(Q_{it}\) and any fixed charge. The gate voltage is a constant work-function term, plus \(\psi\), plus the gate charge divided by \(C_{ox}\). Subtracting the same balance at flat band, where \(\psi=0\) and \(Q_s=0\), removes the constants:

\[
V_G=V_{FB}+\psi-\frac{Q_s(\psi)+Q_{it}(\psi)-Q_{it}(0)}{C_{ox}}. \tag{2}
\]

**Semiconductor charge.** Assume uniform doping, full ionization and Boltzmann statistics. With \(\phi\) the local potential, the charge density is \(qN(1-e^{\phi/V_T})\), and Poisson's equation is

\[
\phi''=\frac{qN}{\varepsilon}\left(e^{\phi/V_T}-1\right).
\]

Multiply by \(\phi'\) and integrate from the bulk, where \(\phi=\phi'=0\), to the surface. With \(v=\psi/V_T\),

\[
\tfrac12\phi'(0)^2=\frac{qNV_T}{\varepsilon}\left(e^v-v-1\right).
\]

Define \(L_D^2=\varepsilon V_T/(qN)\) and \(F(v)=\mathrm{sgn}(v)\sqrt{2(e^v-v-1)}\). In depletion the potential rises from the surface into the bulk, so \(\phi'(0)>0\) while \(F<0\). Hence \(\phi'(0)=-(V_T/L_D)F\). Gauss's law gives \(Q_s=\varepsilon\phi'(0)\), and therefore

\[
Q_s=-\frac{\varepsilon V_T}{L_D}F(v),\qquad
C_s=-\frac{dQ_s}{d\psi}=\frac{\varepsilon}{L_D}\,g(v),\qquad g=\frac{dF}{dv}. \tag{3}
\]

Since \(\varepsilon/L_D=\sqrt{q\varepsilon N/V_T}\), the capacitance is \(\sqrt{\varepsilon N}\) times a function of \(\psi\) at fixed temperature. It rises monotonically from depletion to accumulation. A measured \(C_{HF}\) thus gives \(C_s\) through (1), and \(C_s\) gives \(\psi\), provided that \(N\) is known.

**Terman's formula.** Raising \(\psi\) fills traps with electrons, so \(dQ_{it}/d\psi=-qD\). This holds for donor-like and acceptor-like traps alike, because both lose one unit of charge on capturing an electron. Differentiating (2) gives

\[
\frac{dV_G}{d\psi}=1+\frac{C_s+qD}{C_{ox}}. \tag{4}
\]

The trap-free curve obeys \(dV_{ideal}/d\psi=1+C_s/C_{ox}\). Subtracting it at equal \(\psi\), which means at equal \(C_{HF}\), gives

\[
D=\frac{C_{ox}}q\,\frac{d(V_G-V_{ideal})}{d\psi}
=\frac{C_{ox}}q\left(\frac{dV_G}{d\psi}-1\right)-\frac{C_s}{q}. \tag{5}
\]

A constant shift between the curves, such as that from fixed charge, drops out. Only the change of the shift with band bending counts.

**Wrong doping.** Let the analysis use \(N'=N(1+\delta)\). The measured \(V_G\) and \(C_s\) do not change, but the inferred band bending becomes \(\psi'\). In depletion \(e^v\) is negligible, so \(F=-\sqrt{2(-v-1)}\) and \(g=1/\sqrt{2(-v-1)}\). With \(u=-\psi-V_T\), equation (3) becomes

\[
C_s=\sqrt{\frac{q\varepsilon N}{2u}},\qquad u=\frac{q\varepsilon N}{2C_s^2}. \tag{6}
\]

At fixed \(C_s\), \(u\) is proportional to the assumed doping. Thus \(u'=(1+\delta)u\) and \(d\psi'/d\psi=1+\delta\). Terman's formula now uses \(dV_G/d\psi'=(dV_G/d\psi)/(1+\delta)\). Inserting (4),

\[
qD'=\frac{C_{ox}+C_s+qD}{1+\delta}-C_{ox}-C_s,
\]

and collecting the terms in \(C_{ox}+C_s\),

\[
D'=\frac{D}{1+\delta}-\frac{\delta}{1+\delta}\,\frac{C_{ox}+C_s}{q}. \tag{7}
\]

The first term is a harmless rescaling. The second does not contain \(D\): it is a false density, negative if the doping is overstated and positive if it is understated.

## Second derivation: moving the depletion edge

The same result follows without a trap-free curve. In depletion, treat the electron edge as sharp, at depth \(w\). The ac charge moves at this edge, so \(C_s=\varepsilon/w\), and (1) turns the measured capacitance directly into \(w\).

Make the gate slightly more negative, so that the edge recedes by \(dw>0\). This uncovers donor charge \(qN\,dw\). The field between the surface and the edge changes by \(qN\,dw/\varepsilon\) over a distance \(w\), so

\[
-d\psi=\frac{qNw}{\varepsilon}\,dw. \tag{8}
\]

Meanwhile traps emit electrons and gain the positive charge \(qD(-d\psi)\). The gate must balance both charges:

\[
-dQ_G=qN\,dw+qD(-d\psi)=(C_s+qD)(-d\psi),
\]

where (8) gave \(qN\,dw=(\varepsilon/w)(-d\psi)=C_s(-d\psi)\). Adding the voltage changes across semiconductor and oxide,

\[
-dV_G=-d\psi+\frac{-dQ_G}{C_{ox}}
=\frac{C_{ox}+C_s+qD}{C_{ox}}\,(-d\psi).
\]

Dividing by \(-d\psi\) recovers (4), and hence (5). Inserting (8) instead gives a relation between measured quantities:

\[
-\frac{dV_G}{dw}=\frac{qNw}{\varepsilon C_{ox}}\left(C_{ox}+C_s+qD\right). \tag{9}
\]

The left side and \(w\) come from the data and do not depend on the assumed doping. Any pair \((N',D')\) that reproduces the measured slope therefore satisfies

\[
N'\left(C_{ox}+C_s+qD'\right)=N\left(C_{ox}+C_s+qD\right). \tag{10}
\]

With \(N'=N(1+\delta)\), dividing by \(N'\) and solving for \(D'\) gives (7) again. Equation (10) also shows why the error occurs: at one point of the curve, the slope fixes a product of doping and total capacitance, not the two separately.

**Doping from the same curve.** Differentiate \(1/C_{HF}^2\), using \(1/C_{HF}=1/C_{ox}+w/\varepsilon\), and take \(dw/dV_G\) from (9):

\[
\left|\frac{d(1/C_{HF}^2)}{dV_G}\right|
=\frac{2}{\varepsilon C_{HF}}\left|\frac{dw}{dV_G}\right|
=\frac{2}{C_{HF}}\,\frac{C_{ox}}{qNw\,(C_{ox}+C_s+qD)}.
\]

Since \(C_{ox}/C_{HF}=(C_{ox}+C_s)/C_s\) and \(wC_s=\varepsilon\), this equals

\[
\frac{2}{q\varepsilon N}\,\frac{C_{ox}+C_s}{C_{ox}+C_s+qD}.
\]

The usual trap-free reading equates the slope to \(2/(q\varepsilon N_{app})\), so

\[
N_{app}=N\left(1+\frac{qD}{C_{ox}+C_s}\right). \tag{11}
\]

Putting \(N'=N_{app}\) into (10) gives \(D'=0\). Traps that follow the sweep have been counted as donors. If the slope is taken where traps are too slow to follow the sweep, \(Q_{it}\) is constant, the term \(qD\) is absent from (9), and the slope gives the true \(N\). In uniformly doped material, a sufficiently deep part of the curve can thus supply the doping. It must be well beyond the point where traps stop following, because traps left filled go on emitting slowly during the sweep. For the capacitor below, swept from accumulation in 0.05 V steps of 1 s with a capture cross-section of \(10^{-15}\ \mathrm{cm^2}\), a fit between \(\psi=-1.0\) and \(-0.6\) V still gives a doping 1.5 % too high, and a fit between \(-5\) and \(-2\) V gives one 0.2 % too high. Otherwise a separate measurement is needed.

## What each derivation assumes

Both need a laterally uniform interface, known \(C_{ox}\) and \(\varepsilon\), no minority carriers, and traps that follow the sweep but not the ac signal.

The first assumes uniform doping but keeps the smooth carrier distribution, so the analysis extends through flat band into weak accumulation. If \(C_{ox}\) is known exactly, Boltzmann statistics set the limit there. For the doping and oxide of the example below, neglecting degeneracy creates a false density of about \(10^{11}\ \mathrm{cm^{-2}eV^{-1}}\) at \(\psi=+0.1\) V, although the electron density at the surface is only about 3 % of the conduction band's effective density of states. In practice the oxide capacitance limits the analysis sooner, because \(C_{HF}\) is then close to \(C_{ox}\): at the same point, an error of 1 % in \(C_{ox}\) creates a false density of more than \(2\times10^{12}\ \mathrm{cm^{-2}eV^{-1}}\) in size. The second assumes a sharp edge, which restricts it to depletion. In return it is local: \(N\) in (8) is the doping at depth \(w\). If doping varies slowly over a distance \(L_D\), (10) still applies approximately, with \(\delta\) the relative error at that depth. A wrongly assumed profile then produces a false trap spectrum that follows the profile error.

The first route also gives the sensitivity outside depletion. Fixed \(C_s\) requires \(\sqrt{1+\delta}\,g(\psi')=g(\psi)\). To first order, with \(\psi'=\psi+\Delta\psi\),

\[
\frac{\delta}{2}g+\frac{dg}{d\psi}\Delta\psi=0,\qquad
\Delta\psi=-\frac{\delta}{2}\,\frac{g}{dg/d\psi}.
\]

Differentiation gives \(d\psi'/d\psi=1+\lambda\delta\), with primes on \(g\) denoting derivatives with respect to \(v\):

\[
\lambda=-\frac12\left(1-\frac{g\,g''}{g'^2}\right),\qquad
D'-D\simeq-\lambda\delta\,\frac{C_{ox}+C_s+qD}{q}. \tag{12}
\]

In depletion \(\lambda\to1\), in agreement with (7). Near flat band, \(F=v(1+v/6+v^2/36+\dots)\), so \(g=1+v/3+v^2/12+\dots\). Then \(g=1\), \(g'=1/3\), \(g''=1/6\), and \(\lambda=1/4\). In strong accumulation \(g\propto e^{v/2}\), for which \(gg''=g'^2\) and \(\lambda\to0\). The false density falls much less than \(\lambda\) does, because \(C_s\) and \(D\) grow towards flat band: in the example below it is \(-5.8\times10^{9}\ \mathrm{cm^{-2}eV^{-1}}\) per 1 % of doping at flat band, against \(-8.6\times10^{9}\) at \(\psi=-0.3\) V. Even this gain is of little use there, because the traps probed near flat band respond to the ac signal.

**Energy axis.** The probed trap depth below the conduction band is \(x=V_T\ln(N_C/N)-\psi\), in eV, where \(N_C\) is the band's effective density of states. A doping error shifts the first term by \(-V_T\delta\) and the second by \(\delta u=\delta(|\psi|-V_T)\), to first order. The label therefore moves by \(\delta(|\psi|-2V_T)\). Comparing densities at a fixed label, instead of at a fixed point of the curve, adds \(-\delta(|\psi|-2V_T)\,dD/dx\) to the error.

## A silicon carbide capacitor

Take a 50 nm SiO₂ layer on n-type 4H-SiC with \(N=10^{16}\ \mathrm{cm^{-3}}\) at 300 K. The model trap spectrum has a floor of \(10^{11}\ \mathrm{cm^{-2}eV^{-1}}\) and a tail \(2\times10^{12}e^{-x/0.10\,\mathrm{eV}}\) in the same unit. A synthetic curve was calculated with Fermi occupation of these traps and then analysed as if it had been measured.

At \(\psi=-0.300\) V the probed depth is \(x=0.192+0.300=0.492\) eV. The capacitances are \(C_{ox}=69.06\) and \(C_s=50.86\ \mathrm{nF/cm^2}\), and the stretched curve has \(dV_G/d\psi=2.0063\). With the correct doping, (5) gives

\[
D=\frac{69.06\times10^{-9}\times1.0063-50.86\times10^{-9}}{1.602\times10^{-19}}
\simeq1.16\times10^{11}\ \mathrm{cm^{-2}eV^{-1}}.
\]

The density at the level itself is \(1.15\times10^{11}\). The small excess arises because the Fermi edge has finite width, so the method averages a curved spectrum over a few \(kT\).

The scale of the false density is \((C_{ox}+C_s)/q=7.49\times10^{11}\ \mathrm{cm^{-2}eV^{-1}}\), more than six times \(D\). For doping overstated by 10 %, (7) gives

\[
D'=\frac{1.163-0.10\times7.485}{1.10}\times10^{11}
=3.77\times10^{10}\ \mathrm{cm^{-2}eV^{-1}},
\]

one third of the truth. The full extraction gives \(3.78\times10^{10}\). For doping understated by 10 %, it gives \(2.12\times10^{11}\), against \(2.12\times10^{11}\) from (7). A trap-free device analysed with the same understatement shows \(8.3\times10^{10}\), although it has no traps at all.

To lower \(D\) by 10 %, (7) requires \(\delta/(1+\delta)=0.1\,D/[D+(C_{ox}+C_s)/q]=0.01345\), or \(\delta=1.36\) %. The cleaner the interface, the tighter this tolerance. At fixed \(C_s\), a thinner oxide raises \(C_{ox}\) and with it the false density. A very thick oxide leaves the part due to \(C_s\).

The label moves by 2.5 meV per 1 % of doping. At a fixed label, the first-order error is \(-8.2\times10^{9}\ \mathrm{cm^{-2}eV^{-1}}\) per 1 %, slightly smaller in size than the \(-8.6\times10^{9}\) at a fixed point, because \(D\) falls with depth.

A line fitted to \(1/C_{HF}^2\) between \(\psi=-0.5\) and \(-0.2\) V gives an apparent doping of \(1.155\times10^{16}\ \mathrm{cm^{-3}}\). With it the extraction yields only \(6\times10^{8}\ \mathrm{cm^{-2}eV^{-1}}\). This remainder depends on the fitted range; the slope at the point itself would give zero, by (10). In the synthetic curve all traps follow the sweep, even at the deep end of the range, where \(x=0.69\) eV, and none follows the ac signal, even at the shallow end, where \(x=0.39\) eV. Both are idealizations: traps too slow for the sweep leave a larger remainder, and at the shallow end the ac response discussed below can cause an error comparable to the density itself. The fit looks consistent because the trap contribution in (11) varies little over this range.

Permittivity acts in the same way, since (6) contains only the product \(\varepsilon N\). The example uses 10.0, a rough value along the crystal's c axis. Analysis with 9.7, roughly the value across it, is a \(-3\) % error and raises \(D\) to \(1.43\times10^{11}\), by 23 %.

## Where real devices depart from the model

The oxide thickness, doping and mid-range trap density are in the rough range of annealed 4H-SiC capacitors. Trap densities near the band edge can be much higher than the chosen tail. The assumption most easily broken is that of the two time scales. With a rough capture cross-section of \(10^{-15}\ \mathrm{cm^2}\), thermal speed \(2\times10^7\) cm/s, a 1 MHz signal and 1 s per bias point, emission times \(\tau\) satisfy \(\omega\tau>10\) and \(\tau<0.1\) s for \(x\) between 0.34 and 0.63 eV. For \(10^{-17}\ \mathrm{cm^2}\) the range is 0.22 to 0.51 eV. The example's point lies in both. At 450 K and \(10^{-15}\ \mathrm{cm^2}\) the range is 0.54 to 0.97 eV, so traps 0.49 eV deep fall outside. The same band bending would then probe deeper traps, because the bulk Fermi level also moves away from the band.

The lower limit is not a guarantee of accuracy. A small trap response \(\Delta C\) added to \(C_s\) shifts the inferred potential by \(2u\,\Delta C/C_s\), from (6). Let \(\tau\) now be the emission time of a trap at the Fermi level. A trap with occupancy \(f\) relaxes in the time \(f\tau\), because its capture and emission rates add up to \(1/(f\tau)\). Its static response is proportional to \(f(1-f)/V_T\), which is the size of \(df/dx\), so summing over a continuum of levels with uniform density \(D\) gives
\[
\Delta C=qD\int_0^1\frac{df}{1+(\omega\tau f)^2}=qD\,\frac{\arctan(\omega\tau)}{\omega\tau}.
\]
For \(\omega\tau\gg1\) this varies as \(1/\tau\), which grows by a factor \(e\) for each \(V_T\) towards flat band. The derivative in (5) magnifies this steep change. For the larger cross-section and \(\psi=-0.3\) V, this formula with the local value of \(D\) gives an error of \(-2.8\times10^{9}\ \mathrm{cm^{-2}eV^{-1}}\). That is too small, because the levels that respond are shallower than the Fermi level, where the tail is denser. Summing over the actual spectrum gives \(-5.3\times10^{9}\), or 4.6 % of \(D\). At \(\psi=-0.1\) V, where \(x=0.29\) eV, the formula gives \(-3.9\times10^{11}\) and the full sum \(-3.4\times10^{11}\), both larger than the density present. The error is already about as large at the 0.34 eV limit. Useful data therefore start well inside the range.

Other neglected effects, estimated at the example's point, are these:

- A lateral flat-band spread of 0.1 V rms changes \(D\) by \(-4.7\times10^{9}\ \mathrm{cm^{-2}eV^{-1}}\), about 4 %.
- Incomplete ionization, with 94 % of donors ionized in the bulk for rough donor levels of 0.06 and 0.12 eV, changes \(D\) by well under 1 %. Donors in the depleted layer are ionized, so the inferred potential has a nearly constant offset, which differentiation removes.
- The fields are 0.11 MV/cm in the oxide, if there is no net oxide or interface charge at flat band, and 0.03 MV/cm at the SiC surface. A fixed charge of \(10^{12}\) elementary charges per cm² at the interface would change the oxide field by 0.46 MV/cm. All these values are far below breakdown, and tunnelling through 50 nm of oxide is negligible.

For this capacitor at \(\psi=-0.3\) V, then, a doping or permittivity error of a few per cent outweighs each of these effects. The numerical output lists the main values used.

## Computed values

```
Temperature 300 K, kT/q = 25.85 mV
Doping 1.00e+16 cm^-3, N_C 1.70e+19 cm^-3
Oxide 50 nm, rel. permittivity 3.9
SiC rel. permittivity: 10.0 along c, 9.7 across
Trap floor 1.00e+11, tail 2.00e+12 cm^-2 eV^-1
Tail decay energy 0.10 eV
Bulk E_C - E_F = 0.1923 eV
Point: psi = -0.300 V, x = 0.4923 eV
C_ox = 69.06 nF/cm2
C_s = 50.86 nF/cm2
C_it = 18.63 nF/cm2
C_HF = 29.29 nF/cm2
V_gate = -0.8454 V, trap-free -0.7038 V
dV_gate/dpsi = 2.0063
d(V_gate-V_ideal)/dpsi = 0.2698
D extracted, correct doping = 1.1629e+11 cm^-2 eV^-1
D averaged over Fermi edge = 1.1629e+11 cm^-2 eV^-1
D at the level itself = 1.1455e+11 cm^-2 eV^-1
(C_ox+C_s)/q = 7.4853e+11 cm^-2 eV^-1
Doping error -10 %: D' = 2.121e+11, law 2.124e+11 cm^-2 eV^-1
Doping error -5 %: D' = 1.617e+11, law 1.618e+11 cm^-2 eV^-1
Doping error +5 %: D' = 7.516e+10, law 7.511e+10 cm^-2 eV^-1
Doping error +10 %: D' = 3.776e+10, law 3.767e+10 cm^-2 eV^-1
Trap-free device, doping -10 %: D' = 8.293e+10 cm^-2 eV^-1
Doping error lowering D by 10 % = 1.36 %
lambda: depletion 0.9982, flat band 0.2500
lambda at psi = 10 kT/q: 0.00032
Label shift per 1 % doping = 2.48 meV
Fixed-label dD'/dd = -8.228e+11, law -8.244e+11 cm^-2 eV^-1
Local 1/C^2 doping = 1.1556e+16 cm^-3, D' = -3.08e+07 cm^-2 eV^-1
Line-fit doping (psi -0.5 to -0.2 V) = 1.1546e+16 cm^-3
D' with line-fit doping = 5.67e+08 cm^-2 eV^-1
Permittivity error -3.0 %: D' = 1.430e+11 cm^-2 eV^-1
1 MHz trap response, error at psi -0.3 V: -2.80e+09 cm^-2 eV^-1
1 MHz trap response, error at psi -0.1 V: -3.94e+11 cm^-2 eV^-1
Assumed thermal speed 2.0e+07 cm/s, hold time 1 s
Window 300 K, sigma 1e-15 cm2: x = 0.341 to 0.627 eV
Window 300 K, sigma 1e-17 cm2: x = 0.222 to 0.508 eV
Window 450 K, sigma 1e-15 cm2: x = 0.543 to 0.972 eV
Bulk ionized fraction = 0.943
Incomplete ionization: psi offset 0.07 mV
Incomplete ionization: error in D 4.81e+05 cm^-2 eV^-1
Flat-band spread 0.10 V rms: error in D -4.69e+09 cm^-2 eV^-1
Flat-band degeneracy correction = 2.1e-04
Oxide field = 0.1091 MV/cm
SiC surface field = 0.0315 MV/cm
```
